**Spurious stability of FeSi from a nonmagnetic iron reference**

For a nonmagnetic compound with iron fraction $x$, a fully nonmagnetic calculation shifts the formation energy per atom by $-xD$, where $D$ is the energy of nonmagnetic iron minus that of ferromagnetic iron, per atom. The program obtains $D$ from a five-orbital bcc tight-binding model with Stoner energy $-Im^2/4$, where $I$ is the Stoner parameter and $m$ the moment. It asserts that the fixed-moment search agrees with an independent exchange-field iteration, that the level spectrum has the second moment given by the hoppings, and that $D$ is stable against a coarser mesh. It also asserts that a wide-band gapped compound stays nonmagnetic, while a narrow-band one becomes magnetic and reverses the sign of the error. The output gives $D=0.638$ eV/Fe, which moves FeSi from a rough input of $-0.40$ to $-0.72$ eV/atom. The model moment saturates at 3.0 Bohr magnetons, above the rough measured 2.2, so the size of $D$ is illustrative. The compound spectrum and the correct formation energies are inputs, not predictions.

## Program and output

```python
"""
Result under test: if a compound is nonmagnetic but its iron reference is
ferromagnetic, a spin-restricted calculation of everything changes the formation
energy per atom by -x*D, where x is the iron fraction and
D = E(nonmagnetic iron) - E(ferromagnetic iron) > 0 per iron atom.
Model: d bands with Stoner energy -I*m^2/4; m = moment (Bohr magnetons per Fe),
I = Stoner parameter (eV), N = number of d electrons per Fe atom.
Energies are in eV unless a label says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

K_B = const.k / const.e
KJ_MOL = const.e * const.N_A / 1000.0
HOP = np.array([-0.60, 0.40, -0.10])   # sigma, pi, delta at bcc first neighbours
STONER, N_D = 0.80, 7.0
EF_FESI, EF_FESI2 = -0.40, -0.30      # rough correct formation energies per atom
T_ANNEAL, T_CURIE = 900.0, 1040.0


def bond_matrix(direction, hop):
    """d-d hopping from projectors on |angular momentum| 0, 1, 2 along the bond."""
    mz = np.arange(2, -3, -1)
    lz = np.diag(mz).astype(complex)
    lp = np.diag(np.sqrt(6.0 - mz[1:] * (mz[1:] + 1)), 1).astype(complex)
    lx, ly = (lp + lp.conj().T) / 2, (lp - lp.conj().T) / 2j
    ln = direction[0] * lx + direction[1] * ly + direction[2] * lz
    sq, one = ln @ ln, np.eye(5)
    p0 = (sq - one) @ (sq - 4 * one) / 4
    p1 = sq @ (4 * one - sq) / 3
    p2 = sq @ (sq - one) / 12
    return hop[0] * p0 + hop[1] * p1 + hop[2] * p2


def lattice_levels(kind, mesh, second_moment=None):
    """Sorted d levels; hopping falls as distance^-5, optionally rescaled."""
    if kind == "bcc":
        cell = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 2
        first, cutoff = np.sqrt(3) / 2, 1.01
    else:
        cell = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
        first, cutoff = np.sqrt(0.5), 1.01
    vectors = [np.array(c) @ cell for c in itertools.product(range(-3, 4), repeat=3)]
    vectors = np.array([v for v in vectors if 0.1 < np.linalg.norm(v) < cutoff])
    dist = np.linalg.norm(vectors, axis=1)
    scale = (first / dist) ** 5
    moment = np.sum(scale**2) * (HOP[0]**2 + 2 * HOP[1]**2 + 2 * HOP[2]**2) / 5
    factor = 1.0 if second_moment is None else np.sqrt(second_moment / moment)
    blocks = np.array([factor * s * bond_matrix(v / d, HOP)
                       for v, d, s in zip(vectors, dist, scale)])
    frac = (np.arange(mesh) + 0.5) / mesh
    grid = np.array(np.meshgrid(frac, frac, frac, indexing="ij")).reshape(3, -1).T
    kpts = grid @ (2 * np.pi * np.linalg.inv(cell).T)
    ham = np.einsum("kr,rij->kij", np.exp(1j * kpts @ vectors.T), blocks)
    levels = np.sort(np.linalg.eigvalsh(ham).ravel())
    return levels, 1.0 / mesh**3, moment * factor**2


def filling_energy(levels, weight, n):
    """Energy of the lowest n states of one spin per atom."""
    total = np.concatenate(([0.0], np.cumsum(levels) * weight))
    return np.interp(n, np.arange(len(total)) * weight, total)


def fixed_moment(levels, weight, n_el, stoner):
    """Moment of lowest energy, lowest energy, nonmagnetic energy."""
    m = np.linspace(0, min(n_el, 10 - n_el), 1201)
    energy = (filling_energy(levels, weight, (n_el + m) / 2)
              + filling_energy(levels, weight, (n_el - m) / 2) - stoner * m**2 / 4)
    best = np.argmin(energy)
    return m[best], energy[best], energy[0]


def self_consistent(levels, weight, n_el, stoner, m):
    """Independent road: common Fermi level in an iterated exchange field."""
    for _ in range(300):
        shift = stoner * m / 2
        low, high = levels[0] - 5, levels[-1] + 5
        for _ in range(50):
            mu = (low + high) / 2
            up = np.searchsorted(levels, mu + shift)
            down = np.searchsorted(levels, mu - shift)
            if (up + down) * weight < n_el:
                low = mu
            else:
                high = mu
        m_new = (up - down) * weight
        if abs(m_new - m) < 1e-10:
            break
        m = m_new
    shift = stoner * m / 2
    band = weight * (np.sum(levels[:up] - shift) + np.sum(levels[:down] + shift))
    return m, band + mu * (n_el - (up + down) * weight) + stoner * m**2 / 4


def electron_free_energy(levels, weight, n_el, field, temp):
    both = np.concatenate((levels - field / 2, levels + field / 2))
    kt = K_B * temp
    mu = brentq(lambda x: weight * expit((x - both) / kt).sum() - n_el,
                both.min() - 2, both.max() + 2)
    return mu * n_el - kt * weight * np.logaddexp(0, (mu - both) / kt).sum()


def gapped_levels(width_low, gap, width_high, n=2000):
    """Three states per spin below the gap, two above it, uniform densities."""
    low = -width_low + width_low * (np.arange(3 * n) + 0.5) / (3 * n)
    high = gap + width_high * (np.arange(2 * n) + 0.5) / (2 * n)
    return np.concatenate((low, high)), 1.0 / n


# Iron: band moments, magnetic energy, mesh convergence, independent solution
iron, w_iron, mu2 = lattice_levels("bcc", 26)
assert abs(np.mean(iron**2) - mu2) < 1e-8
assert abs(np.mean(iron)) < 1e-8
m_fe, e_fm, e_nm = fixed_moment(iron, w_iron, N_D, STONER)
mag_energy = e_nm - e_fm
assert m_fe > 0.5 and mag_energy > 0.02
coarse, w_coarse, _ = lattice_levels("bcc", 20)
_, c_fm, c_nm = fixed_moment(coarse, w_coarse, N_D, STONER)
mesh_change = abs((c_nm - c_fm) - mag_energy)
assert mesh_change < 0.01
m_scf, e_scf = self_consistent(iron, w_iron, N_D, STONER, min(m_fe + 0.05, 3.0))
assert abs(m_scf - m_fe) < 0.08       # flat minimum and finite mesh
assert abs(e_scf - e_fm) < 0.003

# Nonmagnetic fcc iron at equal second moment of the d band
fcc, w_fcc, mu2_fcc = lattice_levels("fcc", 26, mu2)
assert abs(np.mean(fcc**2) - mu2_fcc) < 1e-8 and abs(mu2_fcc - mu2) < 1e-10
e_fcc = 2 * filling_energy(fcc, w_fcc, N_D / 2)

# Compound: spin-polarized search on a gapped spectrum with six d electrons
W_LOW, GAP, W_HIGH = 4.0, 0.10, 2.0
comp, w_comp = gapped_levels(W_LOW, GAP, W_HIGH)
m_comp, e_comp, e_comp_nm = fixed_moment(comp, w_comp, 6.0, STONER)
assert m_comp == 0.0
for q in (0.2, 0.7, 1.5):
    summed = (filling_energy(comp, w_comp, 3 + q) + filling_energy(comp, w_comp, 3 - q)
              - 2 * filling_energy(comp, w_comp, 3.0))
    assert abs(summed - (q * GAP + q**2 * (W_LOW / 3 + W_HIGH / 2) / 2)) < 2e-3
q_one_cost = GAP + (W_LOW / 3 + W_HIGH / 2) / 2

# Formation energies from total energies; offset carries all spin-independent terms
offset = 2 * EF_FESI - e_comp + e_fm
ef_full = (e_comp + offset - e_fm) / 2
ef_restricted = (e_comp_nm + offset - e_nm) / 2
assert abs((ef_restricted - ef_full) + mag_energy / 2) < 1e-10
assert ef_restricted < ef_full

# Counterexample: a narrow-band compound is itself magnetic and reverses the sign
NARROW = (1.5, 0.10, 0.8)
nar, w_nar = gapped_levels(*NARROW)
m_nar, e_nar, e_nar_nm = fixed_moment(nar, w_nar, 6.0, STONER)
error_nar = ((e_nar_nm - e_nm) - (e_nar - e_fm)) / 2
assert m_nar > 0 and error_nar > 0

# Competition: total energies per formula unit, silicon as zero
fesi, fesi2 = 2 * EF_FESI + e_fm, 3 * EF_FESI2 + e_fm
ef2_restricted = (fesi2 - e_nm) / 3
react_full = 2 * fesi - fesi2 - e_fm
react_restricted = 2 * fesi - fesi2 - e_nm
react_silicon = fesi2 - fesi
bias = (ef2_restricted - ef_restricted) - (EF_FESI2 - EF_FESI)
assert abs(bias - mag_energy / 6) < 1e-10

# Thermal disorder of classical moments in mean field
def order_gap(order, ratio):
    x = 3 * order / ratio
    return 1 / np.tanh(x) - 1 / x - order

assert brentq(order_gap, 1e-3, 1, args=(0.98,)) > 0.1
assert np.all(order_gap(np.linspace(0.01, 1, 200), 1.02) < 0)
order = brentq(order_gap, 1e-3, 1, args=(T_ANNEAL / T_CURIE,))
disorder_full = 1.5 * K_B * T_CURIE
disorder_anneal = disorder_full * (1 - order**2)

# Electronic free energy at the anneal, relative to a nearly cold system
thermal_nm = (electron_free_energy(iron, w_iron, N_D, 0, T_ANNEAL)
              - electron_free_energy(iron, w_iron, N_D, 0, 20.0))
thermal_fm = (electron_free_energy(iron, w_iron, N_D, STONER * m_fe, T_ANNEAL)
              - electron_free_energy(iron, w_iron, N_D, STONER * m_fe, 20.0))
BULK_GPA, VOLUME_A3, STRAIN = 250.0, 11.7, 0.08
relaxation = 0.5 * BULK_GPA * 1e9 * VOLUME_A3 * 1e-30 * STRAIN**2 / const.e

print(f"hopping sigma, pi, delta: {HOP[0]:.2f}, {HOP[1]:.2f}, {HOP[2]:.2f} eV")
print(f"Stoner parameter: {STONER:.2f} eV; d electrons per Fe: {N_D:.1f}")
print(f"bcc d-band bottom and top: {iron[0]:.2f}, {iron[-1]:.2f} eV")
print(f"rms d-band width: {np.sqrt(mu2):.3f} eV")
print(f"iron moment, fixed-moment search: {m_fe:.2f} Bohr magnetons")
print(f"iron moment, exchange-field iteration: {m_scf:.2f} Bohr magnetons")
print(f"exchange splitting I*m: {STONER * m_fe:.2f} eV")
print(f"band-energy cost of the moment: {e_fm - e_nm + STONER*m_fe**2/4:.3f} eV/Fe")
print(f"exchange gain I*m^2/4: {STONER * m_fe**2 / 4:.3f} eV/Fe")
print(f"magnetic energy D: {mag_energy:.3f} eV/Fe = {mag_energy*KJ_MOL:.1f} kJ/mol Fe")
print(f"difference of the two roads in energy: {abs(e_scf-e_fm):.5f} eV/Fe")
print(f"change of D with coarser k mesh: {mesh_change:.5f} eV/Fe")
for i_val, n_val in ((0.75, 7.0), (0.85, 7.0), (0.80, 6.8), (0.80, 7.2)):
    m_s, f_s, n_s = fixed_moment(iron, w_iron, n_val, i_val)
    print(f"scan I={i_val:.2f} eV, N={n_val:.1f}: m={m_s:.2f} muB, D={n_s-f_s:.3f} eV/Fe")
print(f"nonmagnetic fcc minus nonmagnetic bcc: {e_fcc - e_nm:.3f} eV/Fe")
print(f"nonmagnetic fcc minus ferromagnetic bcc: {e_fcc - e_fm:.3f} eV/Fe")
print(f"compound widths below, above gap: {W_LOW:.1f}, {W_HIGH:.1f} eV; gap {GAP:.2f} eV")
print(f"compound moment after spin-polarized search: {m_comp:.2f} Bohr magnetons")
print(f"compound at m=2: cost {q_one_cost:.3f} eV, exchange gain {STONER:.3f} eV")
print(f"FeSi formation energy, correct (rough input): {ef_full:.3f} eV/atom")
print(f"FeSi formation energy, all nonmagnetic: {ef_restricted:.3f} eV/atom")
print(f"FeSi error: {ef_restricted-ef_full:.3f} eV/atom")
print(f"FeSi correct, nonmagnetic: {2*ef_full*KJ_MOL:.1f}, "
      f"{2*ef_restricted*KJ_MOL:.1f} kJ/mol FeSi")
print(f"narrow compound widths: {NARROW[0]:.1f}, {NARROW[2]:.1f} eV; gap {NARROW[1]:.2f} eV")
print(f"narrow compound moment: {m_nar:.2f} Bohr magnetons")
print(f"narrow compound magnetic energy: {e_nar_nm-e_nar:.3f} eV/Fe")
print(f"narrow compound formation-energy error: {error_nar:+.3f} eV/atom")
print(f"FeSi2 correct (rough input), nonmagnetic: {EF_FESI2:.3f}, "
      f"{ef2_restricted:.3f} eV/atom")
print(f"bias towards FeSi over FeSi2: {bias:.3f} eV/atom")
print(f"Fe + FeSi2 -> 2 FeSi, correct: {react_full:.3f} eV per reaction")
print(f"Fe + FeSi2 -> 2 FeSi, nonmagnetic Fe: {react_restricted:.3f} eV per reaction")
print(f"FeSi + Si -> FeSi2, both treatments: {react_silicon:.3f} eV per reaction")
print(f"false-stability window at x=1/2: 0 to {mag_energy/2:.3f} eV/atom")
print(f"anneal, rough Curie temperature: {T_ANNEAL:.0f}, {T_CURIE:.0f} K")
print(f"mean-field order at anneal: {order:.3f} (fraction of full order)")
print(f"moment-disorder energy at anneal: {disorder_anneal:.3f} eV/Fe")
print(f"complete moment-disorder energy: {disorder_full:.3f} eV/Fe")
print(f"electronic free-energy change, NM iron: {thermal_nm:.4f} eV/Fe")
print(f"electronic free-energy change, FM iron: {thermal_fm:.4f} eV/Fe")
print(f"rough elastic inputs: {BULK_GPA:.0f} GPa, {VOLUME_A3:.1f} A^3, strain {STRAIN:.2f}")
print(f"volume-relaxation energy of NM iron: {relaxation:.3f} eV/Fe")
print("every check passed")
```

Output:

```
hopping sigma, pi, delta: -0.60, 0.40, -0.10 eV
Stoner parameter: 0.80 eV; d electrons per Fe: 7.0
bcc d-band bottom and top: -2.87, 1.92 eV
rms d-band width: 1.149 eV
iron moment, fixed-moment search: 3.00 Bohr magnetons
iron moment, exchange-field iteration: 3.00 Bohr magnetons
exchange splitting I*m: 2.40 eV
band-energy cost of the moment: 1.162 eV/Fe
exchange gain I*m^2/4: 1.800 eV/Fe
magnetic energy D: 0.638 eV/Fe = 61.6 kJ/mol Fe
difference of the two roads in energy: 0.00000 eV/Fe
change of D with coarser k mesh: 0.00081 eV/Fe
scan I=0.75 eV, N=7.0: m=2.93 muB, D=0.527 eV/Fe
scan I=0.85 eV, N=7.0: m=3.00 muB, D=0.751 eV/Fe
scan I=0.80 eV, N=6.8: m=2.95 muB, D=0.600 eV/Fe
scan I=0.80 eV, N=7.2: m=2.80 muB, D=0.616 eV/Fe
nonmagnetic fcc minus nonmagnetic bcc: -0.187 eV/Fe
nonmagnetic fcc minus ferromagnetic bcc: 0.451 eV/Fe
compound widths below, above gap: 4.0, 2.0 eV; gap 0.10 eV
compound moment after spin-polarized search: 0.00 Bohr magnetons
compound at m=2: cost 1.267 eV, exchange gain 0.800 eV
FeSi formation energy, correct (rough input): -0.400 eV/atom
FeSi formation energy, all nonmagnetic: -0.719 eV/atom
FeSi error: -0.319 eV/atom
FeSi correct, nonmagnetic: -77.2, -138.8 kJ/mol FeSi
narrow compound widths: 1.5, 0.8 eV; gap 0.10 eV
narrow compound moment: 4.00 Bohr magnetons
narrow compound magnetic energy: 1.200 eV/Fe
narrow compound formation-energy error: +0.281 eV/atom
FeSi2 correct (rough input), nonmagnetic: -0.300, -0.513 eV/atom
bias towards FeSi over FeSi2: 0.106 eV/atom
Fe + FeSi2 -> 2 FeSi, correct: -0.700 eV per reaction
Fe + FeSi2 -> 2 FeSi, nonmagnetic Fe: -1.338 eV per reaction
FeSi + Si -> FeSi2, both treatments: -0.100 eV per reaction
false-stability window at x=1/2: 0 to 0.319 eV/atom
anneal, rough Curie temperature: 900, 1040 K
mean-field order at anneal: 0.455 (fraction of full order)
moment-disorder energy at anneal: 0.107 eV/Fe
complete moment-disorder energy: 0.134 eV/Fe
electronic free-energy change, NM iron: -0.0650 eV/Fe
electronic free-energy change, FM iron: -0.0055 eV/Fe
rough elastic inputs: 250 GPa, 11.7 A^3, strain 0.08
volume-relaxation energy of NM iron: 0.058 eV/Fe
every check passed
```
